# Energy Dissipated by an Adsorbate Level Crossing the Fermi Energy: a numerical check

```python
# RESULT UNDER TEST: a level eps(t) = c*t with constant half-width Delta, swept
# completely through the Fermi energy (zero), dissipates hbar*c/(2*Delta) per
# spin under Markovian electronic friction.
# Delta: half-width at half maximum of the level's Lorentzian density of states
# c: energy rate of the level; r = hbar*c/Delta**2: dimensionless sweep rate
# u: level energy minus band-state energy; lag: occupation minus equilibrium
# Units: eV, fs, nm. Reduced tests use hbar = Delta = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.special import expit, wofz

HBAR = const.hbar / const.e * 1e15
KT = const.k * 300.0 / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
MASS_U, KINETIC, SLOPE, DELTA = 1.0, 10.0, 10.0, 1.0
SPEED = np.sqrt(2 * KINETIC * const.e / (MASS_U * const.atomic_mass)) * 1e-6
RATE = SLOPE * SPEED
LOSS = HBAR * RATE / (2 * DELTA)
RATIO = HBAR * RATE / DELTA**2
WIDTH_DECAY, REPULSION = 5.0, 2.0
FULL, WINDOW = 7.0, 2.0

# ---- Exact wide-band response, in units hbar = Delta = 1 ----
U_GRID = np.linspace(-200.0, 200.0, 200001)
LORENTZ = 1 / (np.pi * (1 + U_GRID**2))


def distribution_change(r):
    """Exact driven distribution of u minus its static Lorentzian."""
    root = np.sqrt(r / 2) * np.exp(-0.25j * np.pi)
    argument = 1j * (1 + 1j * U_GRID) / (2 * root)
    amplitude = 0.5 * np.sqrt(np.pi) / root * wofz(argument)
    return np.abs(amplitude)**2 / np.pi - LORENTZ


def exact_lag(r):
    """Zero-temperature occupation lag as a function of level energy."""
    cumulative = cumulative_trapezoid(distribution_change(r), U_GRID, initial=0)
    return cumulative[-1] - cumulative


def markov_lag(r):
    return np.pi * r * LORENTZ**2


def relative_lag_error(r):
    return np.max(np.abs(exact_lag(r) - markov_lag(r))) / np.max(markov_lag(r))


# The friction law must be the slow-sweep limit of the exact response.
slow_error, slower_error = relative_lag_error(0.01), relative_lag_error(0.005)
assert slow_error < 0.05
assert slower_error < 0.6 * slow_error

# The integrated loss must hold for slow and fast sweeps alike.
exact_totals = {}
for r_test in (0.1, RATIO, 1.0, 4.0):
    exact_totals[r_test] = trapezoid(U_GRID * distribution_change(r_test), U_GRID)
    assert abs(exact_totals[r_test] / (r_test / 2) - 1) < 1e-3

# Finite-temperature friction law, tested away from the symmetric point.
test_kt, test_level, test_r = 0.5, 0.7, 0.01
thermal_exact = trapezoid(expit(-(test_level - U_GRID) / test_kt)
                          * distribution_change(test_r), U_GRID)


def thermal_square(level, kt):
    """Thermal average of the squared density of states, with Delta = 1."""
    def integrand(x):
        density = 1 / (np.pi * (1 + (kt * x - level)**2))
        return expit(x) * expit(-x) * density**2
    return quad(integrand, -40, 40, points=[0.0], limit=300)[0]


thermal_markov = np.pi * test_r * thermal_square(test_level, test_kt)
assert abs(thermal_exact / thermal_markov - 1) < 0.05
thermal_total = np.pi * quad(lambda e: thermal_square(e, test_kt), -60, 60,
                             points=[0.0], limit=300)[0]
assert abs(thermal_total - 0.5) < 1e-4


def sweep_fraction(w):
    return 2 / np.pi * (np.arctan(w) + w / (1 + w**2))


for w_test in (0.5, 2.0, 7.0):
    direct = quad(lambda e: np.pi * (1 / (np.pi * (1 + e**2)))**2,
                  -w_test, w_test)[0]
    assert abs(direct / 0.5 - sweep_fraction(w_test)) < 1e-9

# ---- Discretized band: direct propagation of thermally occupied orbitals ----
HALF_BAND, N_BAND = 15.0, 300


def band_levels(half_band, count):
    spacing = 2 * half_band / count
    return -half_band + spacing * (np.arange(count) + 0.5)


def hamiltonian(level, width, half_band=HALF_BAND, count=N_BAND):
    matrix = np.diag(np.concatenate(([level], band_levels(half_band, count))))
    hop = np.sqrt(width * 2 * half_band / (np.pi * count))
    matrix[0, 1:] = hop
    matrix[1:, 0] = hop
    return matrix


def grand_potential(energies):
    return -KT * np.sum(np.logaddexp(0, -energies / KT))


def drive(start, stop, width_decay=0.0, repulsion=0.0):
    """Return dissipation from total energies and from level work, in eV.
    The energy value is valid for repulsion = 0. The level-work value is valid
    for constant width and a symmetric sweep, whose reversible work is half
    the signed energy range by particle-hole symmetry."""
    def width_at(x):
        return DELTA * np.exp(-width_decay * x / SLOPE)

    duration = abs(stop - start) / RATE
    steps = int(np.ceil(duration / 0.01))
    dt, dx = duration / steps, (stop - start) / steps
    occupation = 0.5
    for _ in range(6 if repulsion else 1):
        level = start + repulsion * (occupation - 0.5)
        energies, states = eigh(hamiltonian(level, width_at(start)))
        fermi = expit(-energies / KT)
        occupation = states[0]**2 @ fermi
    initial_energy = energies @ fermi
    initial_potential = grand_potential(energies)
    keep = fermi > 1e-12
    weights = fermi[keep]
    orbitals = states[:, keep].astype(complex)
    half_phase = np.ones(N_BAND + 1, dtype=complex)
    half_phase[1:] = np.exp(-0.5j * band_levels(HALF_BAND, N_BAND) * dt / HBAR)
    history = [occupation]
    previous = occupation
    for step in range(steps):
        x = start + (step + 0.5) * dx
        midpoint_occupation = 1.5 * history[-1] - 0.5 * previous
        level = x + repulsion * (midpoint_occupation - 0.5)
        half_phase[0] = np.exp(-0.5j * level * dt / HBAR)
        orbitals *= half_phase[:, None]
        angle = np.sqrt(2 * HALF_BAND * width_at(x) / np.pi) * dt / HBAR
        on_level = orbitals[0].copy()
        in_band = orbitals[1:].sum(axis=0) / np.sqrt(N_BAND)
        orbitals[0] = np.cos(angle) * on_level - 1j * np.sin(angle) * in_band
        change = (np.cos(angle) - 1) * in_band - 1j * np.sin(angle) * on_level
        orbitals[1:] += change / np.sqrt(N_BAND)
        orbitals *= half_phase[:, None]
        previous = history[-1]
        history.append(float(np.abs(orbitals[0])**2 @ weights))
    level_work = trapezoid(history, dx=dx) - 0.5 * (stop - start)
    final_matrix = hamiltonian(stop, width_at(stop))
    orbital_energies = np.sum(orbitals.conj() * (final_matrix @ orbitals), axis=0)
    final_energy = orbital_energies.real @ weights
    final_potential = grand_potential(eigh(final_matrix, eigvals_only=True))
    energy_loss = (final_energy - initial_energy
                   - final_potential + initial_potential)
    return energy_loss, level_work


upward, upward_work = drive(-FULL, FULL)
downward, _ = drive(FULL, -FULL)
# Finite sweep, band discretization and time step justify the 2% tolerance.
assert abs(upward / LOSS - 1) < 0.02
assert abs(downward / LOSS - 1) < 0.02
assert abs(upward - upward_work) < 0.003

window_constant, _ = drive(-WINDOW, WINDOW)
window_varying, _ = drive(-WINDOW, WINDOW, width_decay=WIDTH_DECAY)
_, repulsive_loss = drive(-FULL, FULL, repulsion=REPULSION)
assert REPULSION < np.pi * DELTA
assert 0 < repulsive_loss < upward

# Population lifetime from diagonalization of an undriven level in a wider band.
lifetime = HBAR / (2 * DELTA)
decay_energies, decay_states = eigh(hamiltonian(0.0, DELTA, 50.0, 800))


def survival(time):
    phases = np.exp(-1j * decay_energies * time / HBAR)
    return abs(decay_states[0]**2 @ phases)**2


measured_lifetime = 2 * lifetime / np.log(survival(lifetime) / survival(3 * lifetime))
assert abs(measured_lifetime / lifetime - 1) < 0.04

# ---- Numbers for the worked example ----
example_lag = exact_lag(RATIO)
peak_index = np.argmax(example_lag)
markov_peak = np.max(markov_lag(RATIO))
peak_power = RATE * markov_peak
thermal_peak_ratio = thermal_square(0.0, KT / DELTA) * np.pi**2
reversible_work = 2 * quad(lambda e: 0.5 - np.arctan(e / DELTA) / np.pi,
                           -DELTA, DELTA)[0]
friction_slowing = 1 - np.sqrt(1 - 2 * LOSS / KINETIC)
reversible_speed_change = 1 - np.sqrt(1 - reversible_work / KINETIC)

print(f"Projectile mass: {MASS_U:.1f} u")
print(f"Normal kinetic energy: {KINETIC:.1f} eV")
print(f"Level slope: {SLOPE:.1f} eV/nm")
print(f"Level half-width Delta: {DELTA:.1f} eV")
print(f"Thermal energy at 300 K: {KT:.5f} eV")
print(f"hbar: {HBAR:.5f} eV fs")
print(f"Projectile speed: {SPEED:.5f} nm/fs")
print(f"Level energy rate c: {RATE:.5f} eV/fs")
print(f"Sweep ratio r: {RATIO:.4f} (dimensionless)")
print(f"Level population lifetime, formula: {lifetime:.4f} fs")
print(f"Level population lifetime, diagonalization: {measured_lifetime:.4f} fs")
print(f"Peak Markov occupation lag, 0 K: {markov_peak:.5f} electrons/spin")
print(f"Peak Markov power, 0 K: {peak_power:.5f} eV/fs per spin")
print(f"MAIN RESULT, friction loss: {LOSS:.5f} eV per spin")
print(f"Main result converted: {LOSS / HARTREE:.6f} hartree per spin")
print(f"Friction loss, two spins: {2 * LOSS:.5f} eV")
print(f"Exact wide-band loss: {exact_totals[RATIO] * DELTA:.5f} eV per spin")
print(f"Simulation half-band: {HALF_BAND:.1f} eV; band levels: {N_BAND}")
print(f"Simulation full-sweep limits: +/-{FULL:.1f} eV")
print(f"Simulated upward loss: {upward:.5f} eV per spin")
print(f"Simulated upward loss from level work: {upward_work:.5f} eV per spin")
print(f"Simulated downward loss: {downward:.5f} eV per spin")
for r_value in (0.1, 1.0, 4.0):
    print(f"Exact loss/Delta at r={r_value:.1f}: {exact_totals[r_value]:.5f}")
print(f"Max friction-law lag error at r=0.01: {100 * slow_error:.3f} % of peak")
print(f"Max friction-law lag error at r=0.005: {100 * slower_error:.3f} % of peak")
print(f"Exact peak lag in example, 0 K: {example_lag[peak_index]:.5f} electrons/spin")
print(f"Exact peak-lag level energy: {U_GRID[peak_index] * DELTA:.4f} eV")
print(f"Max memory error in example lag: {100 * relative_lag_error(RATIO):.1f} % of peak")
print(f"Thermal/zero-temperature peak friction: {thermal_peak_ratio:.5f}")
print(f"Short sweep limits: +/-{WINDOW:.1f} eV")
print(f"Short-sweep Markov fraction: {sweep_fraction(WINDOW / DELTA):.5f}")
print(f"Short-sweep Markov loss: {LOSS * sweep_fraction(WINDOW / DELTA):.5f} eV per spin")
print(f"Short-sweep simulated loss: {window_constant:.5f} eV per spin")
print(f"Width decay rate: {WIDTH_DECAY:.1f} nm^-1")
print(f"Varying width at start: {DELTA * np.exp(WIDTH_DECAY * WINDOW / SLOPE):.4f} eV")
print(f"Varying width at end: {DELTA * np.exp(-WIDTH_DECAY * WINDOW / SLOPE):.4f} eV")
print(f"Varying-width simulated loss: {window_varying:.5f} eV per spin")
print(f"Varying/constant-width loss: {window_varying / window_constant:.4f}")
print(f"Mean-field repulsion: {REPULSION:.1f} eV")
print(f"Mean-field stability limit pi*Delta: {np.pi * DELTA:.4f} eV")
print(f"Mean-field simulated loss: {repulsive_loss:.5f} eV per spin")
print(f"Repulsive/non-interacting loss: {repulsive_loss / upward:.4f}")
print(f"Two-spin friction loss/kinetic energy: {200 * LOSS / KINETIC:.3f} %")
print(f"Speed decrease from friction: {100 * friction_slowing:.3f} %")
print(f"Reversible work, -Delta to Delta, two spins: {reversible_work:.4f} eV")
print(f"Speed change if uncompensated: {100 * reversible_speed_change:.3f} %")
print("OK")
```

It prints:

```
Projectile mass: 1.0 u
Normal kinetic energy: 10.0 eV
Level slope: 10.0 eV/nm
Level half-width Delta: 1.0 eV
Thermal energy at 300 K: 0.02585 eV
hbar: 0.65821 eV fs
Projectile speed: 0.04393 nm/fs
Level energy rate c: 0.43928 eV/fs
Sweep ratio r: 0.2891 (dimensionless)
Level population lifetime, formula: 0.3291 fs
Level population lifetime, diagonalization: 0.3249 fs
Peak Markov occupation lag, 0 K: 0.09204 electrons/spin
Peak Markov power, 0 K: 0.04043 eV/fs per spin
MAIN RESULT, friction loss: 0.14457 eV per spin
Main result converted: 0.005313 hartree per spin
Friction loss, two spins: 0.28914 eV
Exact wide-band loss: 0.14457 eV per spin
Simulation half-band: 15.0 eV; band levels: 300
Simulation full-sweep limits: +/-7.0 eV
Simulated upward loss: 0.14485 eV per spin
Simulated upward loss from level work: 0.14485 eV per spin
Simulated downward loss: 0.14485 eV per spin
Exact loss/Delta at r=0.1: 0.05000
Exact loss/Delta at r=1.0: 0.50000
Exact loss/Delta at r=4.0: 2.00000
Max friction-law lag error at r=0.01: 1.085 % of peak
Max friction-law lag error at r=0.005: 0.541 % of peak
Exact peak lag in example, 0 K: 0.08456 electrons/spin
Exact peak-lag level energy: 0.2800 eV
Max memory error in example lag: 26.4 % of peak
Thermal/zero-temperature peak friction: 0.99566
Short sweep limits: +/-2.0 eV
Short-sweep Markov fraction: 0.95948
Short-sweep Markov loss: 0.13871 eV per spin
Short-sweep simulated loss: 0.14001 eV per spin
Width decay rate: 5.0 nm^-1
Varying width at start: 2.7183 eV
Varying width at end: 0.3679 eV
Varying-width simulated loss: 0.15975 eV per spin
Varying/constant-width loss: 1.1410
Mean-field repulsion: 2.0 eV
Mean-field stability limit pi*Delta: 3.1416 eV
Mean-field simulated loss: 0.09865 eV per spin
Repulsive/non-interacting loss: 0.6810
Two-spin friction loss/kinetic energy: 2.891 %
Speed decrease from friction: 1.456 %
Reversible work, -Delta to Delta, two spins: 2.0000 eV
Speed change if uncompensated: 10.557 %
OK
```
